# Temperature exponent of phonon Poiseuille flow in a rod: a numerical check

```python
"""
Result under test: ideal phonon Poiseuille flow in a rod has
    kappa = (5/24) C v R^2 / l_N,
hence kappa ~ T^8 if C ~ T^3 and l_N ~ T^-5.
C: heat capacity per volume; v: sound speed; R: rod radius;
l_N: normal (momentum-conserving) free path; l_R: resistive free path.
The effective length L is defined by kappa = C v L / 3.
Checks use drifting Bose distributions and a kinetic equation in a
cylinder with diffuse walls. The bismuth-like parameters are rough inputs.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import hbar, k as kB, e as charge
from scipy.special import iv


def unit_gauss(count):
    nodes, weights = leggauss(count)
    return (nodes + 1) / 2, weights / 2


def cubic_heat_capacity(T, v):
    return 2 * np.pi**2 / 5 * kB * (kB * T / (hbar * v))**3


def lattice_heat_capacity(T, v, density, dispersive):
    """Direct mode integral up to the Debye wave number."""
    k_debye = (6 * np.pi**2 * density)**(1 / 3)
    q, w = unit_gauss(400)
    k = q * k_debye
    omega = v * k
    if dispersive:
        omega = 2 * v * k_debye / np.pi * np.sin(np.pi * q / 2)
    x = hbar * omega / (kB * T)
    mode_heat = kB * (x / (2 * np.sinh(x / 2)))**2
    return 3 * np.sum(w * k_debye * k**2 * mode_heat) / (2 * np.pi**2)


def conductivity_from_distribution(T, speeds, radius, path_function):
    """Transport coefficients from finite differences of Bose occupations."""
    x, wx = unit_gauss(200)
    x, wx = 60 * x[:, None], 60 * wx[:, None]
    mu, wmu = leggauss(12)
    drift = 1e-3 * min(speeds)
    dT = 1e-3 * T
    pressure_slope = flux_per_drift = viscosity = 0.0
    for v in speeds:
        scale = kB * T / (hbar * v)
        k = x * scale
        weight = wx * scale * k**2 * wmu / (4 * np.pi**2)

        def occupation(temp, u):
            return 1 / np.expm1(hbar * k * (v - u * mu) / (kB * temp))

        dn_dT = (occupation(T + dT, 0) - occupation(T - dT, 0)) / (2 * dT)
        dn_du = (occupation(T, drift) - occupation(T, -drift)) / (2 * drift)
        pressure_slope += np.sum(weight * hbar * k * v * mu**2 * dn_dT)
        flux_per_drift += np.sum(weight * hbar * k * v**2 * mu * dn_du)
        shear = hbar * k * v * mu * (1 - mu**2) / 2
        viscosity += np.sum(weight * shear * path_function(v * k, T) * dn_du)
    kappa = flux_per_drift * pressure_slope * radius**2 / (8 * viscosity)
    return kappa, pressure_slope, flux_per_drift, viscosity


def kinetic_length(normal, resistive=np.inf, order=20, rays=(48, 32, 40)):
    """L/R from the kinetic equation; both input paths are in units of R."""
    total = 1 / (1 / normal + 1 / resistive)
    y, _ = unit_gauss(order)
    phi, w_phi = unit_gauss(rays[0])
    phi = np.pi * phi
    theta, w_theta = unit_gauss(rays[1])
    theta = np.pi / 2 * theta
    w_theta = w_theta * np.pi / 2 * 3 * np.cos(theta)**2 * np.sin(theta)
    fraction, w_fraction = unit_gauss(rays[2])
    matrix = np.empty((order, order))
    source = np.empty(order)
    for i, radius in enumerate(np.sqrt(y)):
        to_wall = (radius * np.cos(phi)
                   + np.sqrt(1 - radius**2 * np.sin(phi)**2))
        s_max = np.minimum(to_wall[:, None] / np.sin(theta), 36 * total)
        s = s_max[:, :, None] * fraction
        weight = (w_phi[:, None, None] * w_theta[None, :, None]
                  * s_max[:, :, None] * w_fraction * np.exp(-s / total))
        across = s * np.sin(theta)[None, :, None]
        r_squared = (radius**2 + across**2
                     - 2 * radius * across * np.cos(phi)[:, None, None])
        basis = legvander((2 * r_squared - 1).ravel(), order - 1)
        here = legvander(np.array([2 * y[i] - 1]), order - 1)[0]
        matrix[i] = here - weight.ravel() @ basis / normal
        source[i] = weight.sum()
    # The zeroth shifted-Legendre coefficient is the area average.
    return np.linalg.solve(matrix, source)[0]


# Rough, round inputs for a bismuth-like rod
T0 = 3.0
v = 1200.0
R = 2e-3
normal_at_T0 = 0.2e-3
resistive_at_T0 = 100e-3
activation = 40.0
atom_density = 2.8e28
resistivity = 1e-8
branch_speeds = (1100.0, 1100.0, 2200.0)


def normal_path(T):
    return normal_at_T0 * (T0 / T)**5


def resistive_path(T):
    return resistive_at_T0 * np.exp(activation * (1 / T - 1 / T0))


def gray_path(omega, T):
    return normal_path(T)


def ideal_conductivity(T):
    return 5 / 24 * cubic_heat_capacity(T, v) * v * R**2 / normal_path(T)


# Heat capacity, pressure, heat flux, viscosity and conductivity
C0 = cubic_heat_capacity(T0, v)
C_debye = lattice_heat_capacity(T0, v, atom_density, False)
assert abs(C_debye / C0 - 1) < 1e-6
direct = conductivity_from_distribution(T0, (v, v, v), R, gray_path)
derived = (ideal_conductivity(T0), C0 / 3, C0 * T0 / 3,
           C0 * T0 * normal_at_T0 / (15 * v))
for measured, predicted in zip(direct, derived):
    assert abs(measured / predicted - 1) < 1e-4
direct_double = conductivity_from_distribution(2 * T0, (v, v, v), R, gray_path)
direct_exponent = np.log2(direct_double[0] / direct[0])
assert abs(direct_exponent - 8) < 1e-4


# A normal path that depends on frequency as well as temperature
def colored_path(omega, T):
    thermal_omega = kB * T0 / hbar
    return normal_at_T0 * (thermal_omega / omega)**2 * (T0 / T)**3


colored = [conductivity_from_distribution(T, (v, v, v), R, colored_path)[0]
           for T in (T0, 2 * T0)]
colored_exponent = np.log2(colored[1] / colored[0])
path_average = 5 / (4 * np.pi**2)
assert abs(colored_exponent - 8) < 1e-4
assert abs(colored[0] * path_average / ideal_conductivity(T0) - 1) < 1e-4

# Unequal sound speeds, compared at equal total heat capacity
speeds = np.array(branch_speeds)
mean_speed = np.mean(speeds**-3)**(-1 / 3)
branch_kappa = conductivity_from_distribution(
    T0, branch_speeds, R, gray_path)[0]
one_speed_kappa = (5 / 24 * cubic_heat_capacity(T0, mean_speed)
                   * mean_speed * R**2 / normal_at_T0)
branch_ratio = branch_kappa / one_speed_kappa
branch_formula = np.mean(speeds**-3) / (mean_speed * np.mean(speeds**-4))
assert abs(branch_ratio / branch_formula - 1) < 1e-4

# Kinetic limits: short paths, long paths and weak resistive scattering
short_paths = np.array([0.02, 0.04, 0.08])
short_lengths = np.array([kinetic_length(path) for path in short_paths])
short_ratios = short_lengths / (5 / (8 * short_paths))
_, slip_slope, intercept = np.polyfit(short_paths, short_ratios, 2)
# One percent covers the cubic slip term and the resolved wall layer.
assert abs(intercept - 1) < 0.01
assert slip_slope > 0
short_exponents = 3 + 5 * np.log2(short_lengths[:-1] / short_lengths[1:])
assert 8 > short_exponents[0] > short_exponents[1]
ballistic_length = kinetic_length(1e4)
assert abs(ballistic_length / 2 - 1) < 0.005
test_resistive = 500.0
a = np.sqrt(5 / (short_paths[0] * test_resistive))
resistive_formula = 8 * iv(2, a) / (a**2 * iv(0, a))
resistive_direct = (kinetic_length(short_paths[0], test_resistive)
                    / short_lengths[0])
# One percent allows for wall slip at this finite normal path.
assert abs(resistive_direct / resistive_formula - 1) < 0.01

# Worked example
temperatures = np.array([2.7, 3.0, 3.3])
ideal = np.array([ideal_conductivity(T) for T in temperatures])
normal_only = []
with_resistive = []
for T in temperatures:
    prefactor = cubic_heat_capacity(T, v) * v * R / 3
    l_normal = normal_path(T) / R
    l_resistive = resistive_path(T) / R
    normal_only.append(prefactor * kinetic_length(l_normal))
    with_resistive.append(prefactor * kinetic_length(l_normal, l_resistive))
normal_only = np.array(normal_only)
with_resistive = np.array(with_resistive)


def span_exponent(values):
    return np.log(values[-1] / values[0]) / np.log(
        temperatures[-1] / temperatures[0])


assert span_exponent(with_resistive) < span_exponent(normal_only) < 8
fine_length = kinetic_length(normal_at_T0 / R, resistive_at_T0 / R,
                             order=26, rays=(64, 44, 52))
fine_kappa = C0 * v * R / 3 * fine_length
convergence_shift = fine_kappa / with_resistive[1] - 1
assert abs(convergence_shift) < 0.002

dispersive = np.array([lattice_heat_capacity(T, v, atom_density, True)
                       for T in temperatures])
debye_temperature = (hbar * v * (6 * np.pi**2 * atom_density)**(1 / 3) / kB)
electronic = np.pi**2 / 3 * (kB / charge)**2 * T0 / resistivity
a_squared = 5 * R**2 / (normal_at_T0 * resistive_at_T0)
a0 = np.sqrt(a_squared)
example_factor = 8 * iv(2, a0) / (a_squared * iv(0, a0))
entry_temperature = T0 * (normal_at_T0 / R)**(1 / 5)

print("INPUTS: rough bismuth-like rod")
print(f"Reference temperature: {T0:.1f} K; sound speed: {v:.0f} m/s")
print(f"Rod radius: {R*1e3:.1f} mm")
print(f"Normal path at 3 K: {normal_at_T0*1e3:.2f} mm")
print(f"Resistive path at 3 K: {resistive_at_T0*1e3:.0f} mm")
print(f"Resistive activation temperature: {activation:.0f} K")
print(f"Atom density: {atom_density:.2e} m^-3")
print("TESTS OF THE IDEAL LAW")
print(f"Heat capacity at 3 K: {C0:.1f} J/(m^3 K)")
print(f"Viscosity at 3 K: {direct[3]:.4e} Pa s")
print(f"Conductivity, direct/derived: {direct[0]/derived[0]:.6f}")
print(f"Exponent from distributions: {direct_exponent:.5f}")
print(f"Exponent, frequency-dependent path: {colored_exponent:.5f}")
print(f"Average path / path at thermal frequency: {path_average:.5f}")
print("KINETIC EQUATION, NORMAL COLLISIONS ONLY")
for path, ratio in zip(short_paths, short_ratios):
    print(f"l_N/R = {path:.2f}: kinetic/ideal = {ratio:.4f}")
print(f"Extrapolated kinetic/ideal at l_N/R = 0: {intercept:.5f}")
print(f"First-order slip coefficient: {slip_slope:.3f}")
print(f"Exponent, l_N/R from 0.04 to 0.02: {short_exponents[0]:.3f}")
print(f"Exponent, l_N/R from 0.08 to 0.04: {short_exponents[1]:.3f}")
print(f"Long-path limit L/R: {ballistic_length:.4f}")
print(f"Resistive test at a^2 = {a*a:.2f}: kinetic {resistive_direct:.4f},"
      f" formula {resistive_formula:.4f}")
print("EXAMPLE: conductivities in W/(m K)")
for i, T in enumerate(temperatures):
    print(f"T = {T:.1f} K: C = {cubic_heat_capacity(T, v):.1f} J/(m^3 K),"
          f" l_N = {normal_path(T)*1e3:.4f} mm,"
          f" l_R = {resistive_path(T)*1e3:.1f} mm")
    print(f"  ideal L = {5*R**2/(8*normal_path(T))*1e3:.3f} mm;"
          f" ideal kappa = {ideal[i]:.0f}")
    print(f"  kinetic kappa: normal only {normal_only[i]:.0f};"
          f" with resistive {with_resistive[i]:.0f}")
print(f"Ideal conductivity ratio, 3.3 K / 3.0 K: {ideal[2]/ideal[1]:.4f}")
print(f"Exponent 2.7-3.3 K, ideal: {span_exponent(ideal):.3f}")
print(f"Exponent 2.7-3.3 K, normal only: {span_exponent(normal_only):.3f}")
print(f"Exponent 2.7-3.3 K, with resistive: "
      f"{span_exponent(with_resistive):.3f}")
print(f"Main ideal kappa at 3 K: {ideal[1]/charge*1e-10:.4e} eV/(s A K)")
print("NEGLECTED EFFECTS AND NUMERICAL ERROR")
print(f"Temperature where l_N = R: {entry_temperature:.3f} K")
print(f"a^2 at 3 K: {a_squared:.3f}; no-slip factor: {example_factor:.4f}")
print(f"Debye temperature of model: {debye_temperature:.1f} K")
print(f"Sine-dispersion change of C at 3 K: {100*(dispersive[1]/C0-1):.2f} %")
print(f"Sine-dispersion exponent of C: {span_exponent(dispersive):.3f}")
print(f"Branch speeds tested: {speeds[0]:.0f}, {speeds[1]:.0f},"
      f" {speeds[2]:.0f} m/s")
print(f"Unequal-speed change of kappa: {100*(branch_ratio-1):.2f} %")
print(f"Assumed electrical resistivity: {resistivity:.1e} ohm m")
print(f"Electronic conductivity estimate: {electronic:.2f} W/(m K)")
print(f"Finer kinetic mesh shift at 3 K: {100*convergence_shift:.5f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS: rough bismuth-like rod
Reference temperature: 3.0 K; sound speed: 1200 m/s
Rod radius: 2.0 mm
Normal path at 3 K: 0.20 mm
Resistive path at 3 K: 100 mm
Resistive activation temperature: 40 K
Atom density: 2.80e+28 m^-3
TESTS OF THE IDEAL LAW
Heat capacity at 3 K: 1911.1 J/(m^3 K)
Viscosity at 3 K: 6.3704e-05 Pa s
Conductivity, direct/derived: 1.000002
Exponent from distributions: 8.00000
Exponent, frequency-dependent path: 8.00000
Average path / path at thermal frequency: 0.12665
KINETIC EQUATION, NORMAL COLLISIONS ONLY
l_N/R = 0.02: kinetic/ideal = 1.0468
l_N/R = 0.04: kinetic/ideal = 1.0938
l_N/R = 0.08: kinetic/ideal = 1.1889
Extrapolated kinetic/ideal at l_N/R = 0: 1.00006
First-order slip coefficient: 2.327
Exponent, l_N/R from 0.04 to 0.02: 7.683
Exponent, l_N/R from 0.08 to 0.04: 7.398
Long-path limit L/R: 1.9993
Resistive test at a^2 = 0.50: kinetic 0.9216, formula 0.9233
EXAMPLE: conductivities in W/(m K)
T = 2.7 K: C = 1393.2 J/(m^3 K), l_N = 0.3387 mm, l_R = 439.9 mm
  ideal L = 7.381 mm; ideal kappa = 4113
  kinetic kappa: normal only 5783; with resistive 5630
T = 3.0 K: C = 1911.1 J/(m^3 K), l_N = 0.2000 mm, l_R = 100.0 mm
  ideal L = 12.500 mm; ideal kappa = 9556
  kinetic kappa: normal only 11820; with resistive 9963
T = 3.3 K: C = 2543.7 J/(m^3 K), l_N = 0.1242 mm, l_R = 29.8 mm
  ideal L = 20.131 mm; ideal kappa = 20483
  kinetic kappa: normal only 23478; with resistive 12062
Ideal conductivity ratio, 3.3 K / 3.0 K: 2.1436
Exponent 2.7-3.3 K, ideal: 8.000
Exponent 2.7-3.3 K, normal only: 6.982
Exponent 2.7-3.3 K, with resistive: 3.797
Main ideal kappa at 3 K: 5.9641e+12 eV/(s A K)
NEGLECTED EFFECTS AND NUMERICAL ERROR
Temperature where l_N = R: 1.893 K
a^2 at 3 K: 1.000; no-slip factor: 0.8578
Debye temperature of model: 108.5 K
Sine-dispersion change of C at 3 K: 4.92 %
Sine-dispersion exponent of C: 3.105
Branch speeds tested: 1100, 1100, 2200 m/s
Unequal-speed change of kappa: -8.16 %
Assumed electrical resistivity: 1.0e-08 ohm m
Electronic conductivity estimate: 7.33 W/(m K)
Finer kinetic mesh shift at 3 K: -0.00052 %
ALL CHECKS PASSED
```
